\section*{Gain and excess noise of a staircase avalanche photodiode}

\section{Problem}

In a staircase avalanche photodiode the alloy composition is varied so that the gap drops abruptly and then widens slowly, $N$ times in succession. The region in front of the first drop has the wide gap. Under bias, electrons drift to each abrupt drop of the conduction band, gain energy there, and may create an electron-hole pair by impact ionization.

Take the following model. Every electron arriving at a step creates one pair with probability $P$, independently of all other electrons, and otherwise passes unchanged. No electron makes more than one pair at a step, and none is lost. Holes do not ionize. All primary electrons enter before the first step.

Let $n$ be the number of electrons collected per primary electron. Find the gain $M$ and the excess noise factor $F$,
\begin{equation}
M=\langle n\rangle ,\qquad F=\frac{\langle n^2\rangle}{\langle n\rangle^2}
=1+\frac{\operatorname{Var}n}{M^2}.
\end{equation}
Evaluate both for $N=3$ and $P=0.9$, and find the current noise when the primaries arrive as a Poisson process with mean current $I_p=1\,\mu$A.

\section{A tempting solution}

Each step multiplies the number of electrons by 2 with probability $P$ and by 1 with probability $1-P$. Write $n=X_1X_2\cdots X_N$ with independent factors $X_k$. Then
\begin{align}
\langle X_k\rangle&=(1-P)+2P=1+P,\\
\langle X_k^2\rangle&=(1-P)+4P=1+3P .
\end{align}
Averages of products of independent factors are products of averages, so
\begin{equation}
M=(1+P)^N,\qquad
F_{\rm wrong}=\left[\frac{1+3P}{(1+P)^2}\right]^N .
\end{equation}
For $P=0.9$ the bracket is $3.7/3.61=1.0249$, and three steps give $F_{\rm wrong}=1.0249^3\approx1.077$.

\section{The fault}

The product allows only $n=1,2,4$ or $8$. Yet $n=7$ is possible: if the first two steps deliver four electrons, three of them may ionize at the last step while one does not. Four electrons arrive there with probability $0.9\times0.9^2=0.729$, so
\begin{equation}
\Pr(n=7)=0.729\times4\times0.9^3\times0.1=0.2126 .
\end{equation}

The error is that a single random factor $X_k$ was applied to all electrons at step $k$, as if they ionized together or not at all. If $n_{k-1}$ electrons arrive, the number of new pairs then has variance $n_{k-1}^2P(1-P)$. Independent electrons give $n_{k-1}P(1-P)$. The mean is $n_{k-1}P$ in both cases, which is why the gain came out right. With $N=1$ a single electron arrives and the two descriptions agree; the fault enters at the second step.

It also has a visible consequence for long staircases. Since
\begin{equation}
\frac{1+3P}{(1+P)^2}=1+\frac{P(1-P)}{(1+P)^2}>1
\qquad(0<P<1),
\end{equation}
$F_{\rm wrong}$ grows without limit as $N$ increases. Independent electrons average out part of their own fluctuations, and the correct result stays bounded.

\section{Correct solution}

\subsection{Gain}

Let $n_k$ be the number of electrons after step $k$, with $n_0=1$. Then $n_k=n_{k-1}+B_k$, where, for given $n_{k-1}$, the number of new pairs $B_k$ is binomial with
\begin{equation}
\langle B_k\rangle=n_{k-1}P,\qquad
\operatorname{Var}B_k=n_{k-1}P(1-P).
\end{equation}
Averaging over $n_{k-1}$ gives $\langle n_k\rangle=(1+P)\langle n_{k-1}\rangle$, hence
\begin{equation}
\boxed{M=(1+P)^N.}
\end{equation}

\subsection{Excess noise}

The variance of $n_k$ is the average of its conditional variance plus the variance of its conditional mean. The conditional mean is $(1+P)n_{k-1}$. With $V_k=\operatorname{Var}n_k$ and $V_0=0$,
\begin{align}
V_k&=(1+P)^2V_{k-1}+P(1-P)\langle n_{k-1}\rangle\nonumber\\
&=(1+P)^2V_{k-1}+P(1-P)(1+P)^{k-1}.
\end{align}
Divide by $\langle n_k\rangle^2=(1+P)^{2k}$. The first term becomes $V_{k-1}/\langle n_{k-1}\rangle^2=F_{k-1}-1$. In the second, the exponent is $k-1-2k=-(k+1)$. Therefore
\begin{equation}
F_k-F_{k-1}=\frac{P(1-P)}{(1+P)^{k+1}},\qquad F_0=1.
\label{increment}
\end{equation}
For $P>0$, sum the geometric series with ratio $1/(1+P)$:
\begin{align}
\sum_{k=1}^{N}\frac1{(1+P)^{k+1}}
&=\frac1{(1+P)^2}\,
\frac{1-(1+P)^{-N}}{1-(1+P)^{-1}}\nonumber\\
&=\frac{1-(1+P)^{-N}}{P(1+P)},
\end{align}
because $1-(1+P)^{-1}=P/(1+P)$. Multiplication by $P(1-P)$ gives
\begin{equation}
\boxed{F=1+\frac{1-P}{1+P}\left[1-(1+P)^{-N}\right].}
\label{F}
\end{equation}
At $P=0$ every increment vanishes and $F=1$, in agreement with the formula.

\subsection{From electron counts to current noise}

During a time $T$, long compared with the duration of an avalanche, the number $K$ of primaries is Poisson distributed with mean and variance $\lambda=I_pT/q$, where $q$ is the elementary charge. For given $K$ the collected count has mean $KM$ and variance $K\operatorname{Var}n$. Its total variance is
\begin{equation}
\lambda\operatorname{Var}n+\lambda M^2=\lambda\langle n^2\rangle=\lambda M^2F.
\end{equation}
The current averaged over $T$ is $q/T$ times the count, so its variance is $qI_pM^2F/T$.

This average is a filter with response $1/T$ during a time $T$. By Parseval's theorem its squared frequency response integrates to $T(1/T)^2=1/T$ over all frequencies, and to $1/(2T)$ over positive ones. A one-sided spectral density $S$, constant at low frequency, thus gives the variance $S/(2T)$. Equating the two expressions,
\begin{equation}
S=2qI_pM^2F .
\end{equation}
The factor $F$ measures the noise power relative to noiseless multiplication of the same primary current by $M$.

\section{Numbers for three steps}

The gain is $M=1.9^3=6.859$, and
\begin{equation}
F=1+\frac{0.1}{1.9}\left(1-\frac1{6.859}\right)=1.0450 .
\end{equation}
The tempting solution gave an excess $F-1$ of $0.077$ instead of $0.045$. By Eq.~(\ref{increment}) the three steps contribute $0.0249$, $0.0131$ and $0.0069$: each later contribution is smaller by the factor $1.9$, because more electrons share in the averaging.

The standard deviation of $n$ is $M\sqrt{F-1}=1.45$. All eight electrons appear with probability $0.9^7=0.478$, since seven ionizations must succeed.

A primary current of $1\,\mu$A becomes $6.86\,\mu$A. With $M^2F=49.16$,
\begin{align}
S&=2(1.602\times10^{-19}\,{\rm C})(10^{-6}\,{\rm A})(49.16)\nonumber\\
&=1.575\times10^{-23}\,{\rm A^2/Hz},
\end{align}
so $\sqrt S=3.97$ pA/$\sqrt{\rm Hz}$. The noise power is $10\log_{10}F=0.19$ dB above that of noiseless multiplication.

\section{Limits and the order of the steps}

At $P=1$ every electron doubles at every step and $F=1$. At $P=0$ nothing is multiplied and again $F=1$. In between, both factors multiplying each other in Eq.~(\ref{F}) are below one, so $F<2$. For three steps the largest value is about $1.29$, near $P=0.28$. For fixed $P>0$ and $N\to\infty$, $F\to2/(1+P)$.

A different limit keeps the gain fixed while the steps become many and weak. Then $P=M^{1/N}-1\to0$ and
\begin{equation}
F=1+\frac{1-P}{1+P}\left(1-\frac1M\right)\longrightarrow2-\frac1M .
\end{equation}
This is continuous multiplication by electrons alone. At $M=6.859$ it gives $1.854$; the full distribution for 400 weak steps gives $1.846$. At the same gain, three strong steps give $1.045$. The low noise comes from ionization that is nearly certain at each step.

If the probabilities $P_k$ differ, the same variance argument, with $m_k=\prod_{j\le k}(1+P_j)$ and $m_0=1$, gives
\begin{equation}
F=1+\sum_{k=1}^{N}\frac{P_k(1-P_k)}{(1+P_k)^2\,m_{k-1}} .
\end{equation}
Consider two neighbouring steps with probabilities $a<b$. Exchanging them leaves the gain and all other terms unchanged. Apart from the common factor $1/m$ of the preceding gain, $F$ with $a$ first minus $F$ with $b$ first is
\begin{align}
\Delta&=\frac{a(1-a)}{(1+a)^2}\left(1-\frac1{1+b}\right)
-\frac{b(1-b)}{(1+b)^2}\left(1-\frac1{1+a}\right)\nonumber\\
&=\frac{ab}{(1+a)(1+b)}
\left[\frac{1-a}{1+a}-\frac{1-b}{1+b}\right].
\end{align}
This is positive for $0<a<b\le1$, since $(1-x)/(1+x)$ decreases with $x$. Within this model, the weaker step should come later. If one of the three steps has $P=0.7$ and the others $0.9$, the gain is $6.137$ in either order, but $F=1.095$ with the weak step first and $1.058$ with it last.

\section{What a real device changes}

Staircase photodiodes with a few steps have been made in AlInAsSb. Rough values in that regime are a narrow gap of $0.3$ eV, a wide gap of $1.0$ eV, a conduction-band step of $0.6$ eV and graded layers of 100 nm. The value $P=0.9$ is assumed, not computed from the material. Flattening the graded conduction band takes $0.6\,{\rm V}/100\,{\rm nm}=60$ kV/cm; a field of 80 kV/cm leaves a downhill slope and puts $2.4$ V across the staircase. Several departures from the model are estimated below, each taken alone with the other settings held fixed.

\emph{Hole ionization.} Across a graded layer the valence-band energy available to a hole is the change of gap not taken up by the conduction band, $1.0-0.3-0.6=0.1$ eV, plus $0.8$ eV from the field. The total of $0.9$ eV exceeds the narrow gap, so energy conservation does not forbid hole ionization. Suppose a hole ionizes with probability $Q$ in each graded layer it crosses on its way back. Let $e_k$ be the mean number of electrons finally collected from an electron arriving at step $k$, and $h_k$ the mean number from a hole entering, from its far end, the graded layer between step $k$ and step $k+1$. A hole made at step $k$ therefore enters layer $k-1$, and an electron made in layer $k$ next meets step $k+1$. Then
\begin{align}
e_k&=e_{k+1}+P(e_{k+1}+h_{k-1}),\\
h_k&=h_{k-1}+Q(e_{k+1}+h_{k-1}),
\end{align}
with $e_{N+1}=1$, and $h_0=0$ because no graded layer lies in front of the first step. The variances obey the same equations with one source term added: $P(1-P)(e_{k+1}+h_{k-1})^2$ for electrons, and the same with $Q$ for holes. For an assumed $Q=0.05$ the gain rises to $8.34$ and $F$ to $1.149$, more than tripling $F-1$. Feedback also removes the ceiling $n\le2^N$, which in the original model excludes a runaway avalanche.

\emph{A second pair at one step.} After one ionization, $0.6-0.3=0.3$ eV remains, equal to the narrow gap. Counting the energy of the step alone, a second pair is thus just at the limit set by energy conservation; energy kept from the drift, or thermal energy, can permit it. If it follows the first with an assumed probability of $0.05$, then $M=7.36$ and $F=1.067$.

\emph{Light absorbed in the staircase.} Let the light enter through a 1000 nm wide-gap absorber in front of the first step and pass once through the device. With an absorption coefficient of $10^4$ cm$^{-1}$, taken as uniform, 13\% of the primaries start inside the staircase and meet fewer steps. Averaged over all primaries, $M=6.26$ and $F=1.113$. The result is sensitive to the absorption assumed. The narrower gaps of the graded layers absorb more strongly: with a coefficient proportional to $\sqrt{h\nu-E_g}$, equal to $10^4$ cm$^{-1}$ in the absorber, and $h\nu$ between $1.1$ and $1.3$ eV, $F$ lies between $1.13$ and $1.15$. A uniform $3\times10^4$ cm$^{-1}$ leaves only 3\% for the staircase and gives $F=1.059$.

\emph{Dark current.} Take generation at the rate $n_i/(2\tau)$ per volume, with $n_i$ the local intrinsic density and a rough lifetime $\tau=10$ ns. The electron mass is taken as $0.025\,m_0$ at the narrow gap and proportional to the gap, the hole mass as $0.4\,m_0$. For a diameter of 50 $\mu$m each stage then generates $0.31\,\mu$A at 300 K for parabolic bands (about 14\% more with a nonparabolic conduction band), so the three stages together rival the photocurrent before multiplication. These electrons meet only the steps ahead of them. For parabolic bands their noise power is about 12\% of the photocurrent's at 300 K and, with lifetime and gaps unchanged, about 1.5\% at 240 K.

Direct interband tunnelling, estimated in a two-band semiclassical model of this band profile, is of order $10^{-19}$ to $10^{-18}$ A per step. A change of 20\% in the assumed electron mass shifts it by about two orders of magnitude, but it remains negligible at this field. It rises steeply with the field, to the order of $10^{-14}$ A at 100 kV/cm and $10^{-11}$ A at 120 kV/cm; tunnelling through defects is not included in these estimates.

With these inputs, $F-1=0.045$ is smaller than the change caused by hole ionization at $Q=0.05$ or by 13\% stray absorption; at $Q=0.02$ the change is $0.037$, still comparable. The formula then describes the noise of the steps themselves. Before a measured $F$ is compared with it, dark-current noise must be subtracted, and hole ionization, stray absorption and second pairs must either be known to be small or be included in the model.

\section*{Computed values}
\begin{verbatim}
steps N = 3, ionization probability P = 0.9
temperature = 300 K, kT = 25.85 meV
narrow gap = 0.3 eV, wide gap = 1.0 eV
conduction step = 0.6 eV
graded length = 100 nm, field = 80 kV/cm
field for flat conduction band = 60 kV/cm
bias across staircase = 2.40 V
diameter = 50 um, area = 1.963e-05 cm2
primary photocurrent = 1.00 uA
probability of n = 1: 0.001000
probability of n = 2: 0.009990
probability of n = 3: 0.017982
probability of n = 4: 0.084637
probability of n = 5: 0.041990
probability of n = 6: 0.153527
probability of n = 7: 0.212576
probability of n = 8: 0.478297
gain M = 6.8590
excess noise factor F = 1.04496
contribution of step 1 to F = 0.02493
contribution of step 2 to F = 0.01312
contribution of step 3 to F = 0.00691
standard deviation of n = 1.4543
output photocurrent = 6.859 uA
output noise density = 3.969 pA/sqrt(Hz)
noise penalty 10 log10 F = 0.191 dB
continuous limit 2-1/M = 1.8542
F with 400 weak steps, same M = 1.8460
largest F for N = 3: 1.2943 at P = 0.277
one step at 0.7: M = 6.1370
  F if first = 1.09505, if last = 1.05818
energy left after one pair = 0.30 eV
hole energy fall per graded layer = 0.90 eV
holes, Q = 0.05: M = 8.3417, F = 1.14854
  simulation: M = 8.319, F = 1.1477
second pair, R = 0.05: M = 7.3580, F = 1.06675
absorption = 10000 /cm, absorber = 1000 nm
primaries born inside staircase = 13.11 %
  with them: M = 6.2559, F = 1.11328
masses: electron 0.025 m0 (narrow gap), hole 0.4 m0
lifetime = 10 ns
intrinsic density, narrow gap = 2.397e+15 /cm3
  same from Fermi statistics = 2.387e+15 /cm3
dark current per stage, 300 K = 0.3132 uA
dark current per stage, 240 K = 0.0411 uA
dark/photo noise power, 300 K = 11.61 %
dark/photo noise power, 240 K = 1.52 %
smallest tunnelling exponent = 43.0
tunnelling current per step = 4.4e-19 A
\end{verbatim}
